# Shadow scattering of the hard sphere

## The sphere and its channels

A plane sound wave travels through a uniform, lossless liquid and meets a spherical cavity of fixed radius $a$. We assume linear acoustics, and we assume that the gas in the cavity sustains no pressure fluctuation. All numbers refer to a model of an air cavity in a water bath, with $a$ = 1 mm and an assumed sound speed $c$ = 1500 m/s.

With the time factor $e^{-i\omega t}$ and $k=\omega/c$, the pressure amplitude obeys

$$(\nabla^2+k^2)\,p=0\quad(r>a),\qquad p=0\quad(r=a).$$

In acoustics this pressure-release surface is called soft. With $p$ read as a wave function and $\hbar k$ as the momentum, the same equations define the hard sphere of quantum mechanics, and that is the name used here. The scattering amplitude is defined by $p\to e^{ikr\cos\theta}+f(\theta)\,e^{ikr}/r$ at large $r$, so that $d\sigma/d\Omega=|f|^2$.

Each angular momentum $l$ is an independent channel. Its radial function is proportional to $h_l^{(2)}(kr)+S_l\,h_l^{(1)}(kr)$, an incoming plus an outgoing spherical wave, and $S_l=e^{2i\delta_l}$ equals 1 for the undisturbed plane wave. The boundary condition gives, in terms of the cylindrical Hankel functions $H^{(1,2)}_\nu=J_\nu\pm iY_\nu$,

$$S_l=-\frac{H^{(2)}_\nu(ka)}{H^{(1)}_\nu(ka)},\qquad \nu=l+\tfrac12 . \tag{1}$$

We call (1) the full solution. The two Hankel functions are complex conjugates, so $|S_l|=1$. With $\mu=\cos\theta$ and the orthogonality relation $\int P_lP_{l'}\,d\Omega=4\pi\delta_{ll'}/(2l+1)$,

$$f=\frac{1}{2ik}\sum_{l=0}^\infty(2l+1)(S_l-1)P_l(\mu),\qquad \sigma=\frac{2\pi}{k^2}\sum_{l=0}^\infty(2l+1)(1-\operatorname{Re}S_l). \tag{2}$$

The departure of the cross section from twice the geometrical area is measured by the excess $\varepsilon$, defined by

$$\sigma=2\pi a^2(1+\varepsilon).$$

## A model with N channels

Assign to channel $l$ the impact parameter $b=\nu/k$, and choose the frequency so that $ka=N$ is a positive integer. The $N$ channels $l=0,\dots,N-1$ then have $b<a$, and all others have $b>a$. The model reflects the first group completely and leaves the second untouched:

$$S_l=\begin{cases}-i\,e^{-2i\Phi(\nu)},& l<N,\\ 1,& l\ge N,\end{cases}\qquad \Phi(\nu)=\sqrt{N^2-\nu^2}-\nu\arccos\frac{\nu}{N}. \tag{3}$$

The phase comes from inserting into (1) Debye's asymptotic form $H_\nu^{(1,2)}(N)\propto e^{\pm i(\Phi-\pi/4)}$, which holds for $N-\nu\gg N^{1/3}$. The model adopts it as a definition for every $l<N$ and every $N$. Since $\Phi=\int_b^a\sqrt{k^2-\nu^2/r^2}\,dr$, it is the radial phase that a free wave gathers between its closest approach and the radius $a$. The sphere removes this stretch once on the way in and once on the way out. We write $\Phi_l=\Phi(l+\frac12)$.

### Two parts of equal strength

The factor $S_l-1$ in (2) splits the amplitude into two finite sums, $f=f_{\rm sh}+f_{\rm r}$:

$$f_{\rm sh}=\frac{i}{2k}\sum_{l=0}^{N-1}(2l+1)P_l(\mu),\qquad f_{\rm r}=-\frac{1}{2k}\sum_{l=0}^{N-1}(2l+1)\,e^{-2i\Phi_l}P_l(\mu). \tag{4}$$

The shadow part $f_{\rm sh}$ cancels the outgoing waves that the incident plane wave would have had in the first $N$ channels. It contains no information about the surface. The reflected part $f_{\rm r}$ puts these outgoing waves back with the phases imposed by the surface.

The coefficients of the two sums have the same moduli. Orthogonality and $\sum_{l<N}(2l+1)=N^2$ therefore give

$$\int|f_{\rm sh}|^2d\Omega=\int|f_{\rm r}|^2d\Omega=\frac{\pi N^2}{k^2}=\pi a^2 \tag{5}$$

for every $N$ and for any choice of phases. In particular, the average of $|f_{\rm r}|^2$ over all directions is $a^2/4$. The remainder of $\sigma$ is the interference term $2\operatorname{Re}\int f_{\rm sh}^*f_{\rm r}\,d\Omega$. Because $\operatorname{Re}S_l=-\sin2\Phi_l$, the excess of the model is

$$\varepsilon_N=\frac{1}{N^2}\sum_{l=0}^{N-1}(2l+1)\sin2\Phi_l . \tag{6}$$

The optical theorem, $\sigma=(4\pi/k)\operatorname{Im}f(0)$, divides the same total differently. The forward shadow amplitude $f_{\rm sh}(0)=ika^2/2$ supplies the whole of $2\pi a^2$, and $f_{\rm r}(0)$ supplies $2\pi a^2\varepsilon_N$.

### The shadow in closed form

Let a prime denote $d/d\mu$, and put $u=P_{N-1}+P_N$ and $v=P_{N-1}-P_N$. The identity $(2l+1)P_l=P_{l+1}'-P_{l-1}'$, with $P_{-1}'=0$, makes the shadow sum telescope to $u'$. The difference and the sum of the recurrences $P_N'-\mu P_{N-1}'=NP_{N-1}$ and $\mu P_N'-P_{N-1}'=NP_N$ give

$$u'=\frac{Nv}{1-\mu},\qquad v'=-\frac{Nu}{1+\mu}. \tag{7}$$

Hence

$$f_{\rm sh}(\theta)=\frac{ia}{2}\,\frac{P_{N-1}(\cos\theta)-P_N(\cos\theta)}{1-\cos\theta}. \tag{8}$$

The fraction of the shadow power that falls outside a cone of half-angle $\theta$ is $Q_N=\int_{-1}^{\mu}u'^2\,d\mu/(2N^2)$. It too has a closed form:

$$Q_N=\frac14\left[u^2+\frac{1+\mu}{1-\mu}\,v^2\right]. \tag{9}$$

To prove it, differentiate the right side and use (7). The terms in $uv$ cancel, leaving $v^2/[2(1-\mu)^2]=u'^2/(2N^2)$. The constant of integration is correct because $u$ vanishes at $\mu=-1$.

## One and two channels

For $N=1$ the amplitudes are

$$f_{\rm sh}=\frac{ia}{2},\qquad f_{\rm r}=-\frac a2\,e^{-2i\Phi_0},\qquad \Phi_0=\frac{\sqrt3}{2}-\frac{\pi}{6}.$$

A single channel thus gives a reflected intensity of $a^2/4$ in every direction and two parts carrying $\pi a^2$ each. The excess is $\varepsilon_1=\sin(\sqrt3-\pi/3)$ = 0.633. Both parts are isotropic, so their angular distributions do not tell them apart.

The smallest model with a shadow that points forward has $N=2$. Here $k=2/a$, and (4) becomes

$$f_{\rm sh}=\frac{ia}{4}(1+3\mu),\qquad f_{\rm r}=-\frac a4\left(e^{-2i\Phi_0}+3\mu\,e^{-2i\Phi_1}\right),$$

$$\Phi_0=\frac{\sqrt{15}}{2}-\frac12\arccos\frac14,\qquad \Phi_1=\frac{\sqrt7}{2}-\frac32\arccos\frac34 .$$

The phases are $\Phi_0$ = 1.277 and $\Phi_1$ = 0.2388. With $\Delta=2(\Phi_0-\Phi_1)$, the two intensities are

$$|f_{\rm sh}|^2=\frac{a^2}{16}\left(1+6\mu+9\mu^2\right),\qquad |f_{\rm r}|^2=\frac{a^2}{16}\left(1+6\mu\cos\Delta+9\mu^2\right).$$

They differ in the term linear in $\mu$, which drops out of the integral over all directions. The average of $\mu^2$ is $1/3$, so each intensity averages to $a^2/4$, in agreement with (5).

The linear term decides where the power goes. In the shadow the two channels are in phase at $\theta=0$, where the intensity reaches $a^2$. It vanishes at $\cos\theta=-1/3$, and by (9) a fraction $7/8$ of the shadow power enters the forward hemisphere. In the reflected part $\cos\Delta$ = −0.485, and the forward fraction is $\frac12+\frac38\cos\Delta$ = 0.318. Two channels thus suffice to send most of the shadow forward and most of the reflection backward.

The excess is

$$\varepsilon_2=\tfrac14\left(\sin2\Phi_0+3\sin2\Phi_1\right),$$

which equals 0.483. For the model cavity $N=2$ corresponds to a frequency of 0.477 MHz. Each part carries 3.14 mm², the interference adds 3.04 mm², and the total is 9.32 mm². The full solution (1) gives 9.42 mm², so the two-channel value is low by 1.1 percent.

For every $N\ge2$, $|f_{\rm r}|^2$ is a polynomial of degree $2N-2$ in $\mu$ with a nonzero leading coefficient, so it cannot be constant. The value $a^2/4$, which holds as an average at each $N$, can hold angle by angle only as a limit.

## The model with many channels

### The diffraction peak

Let $N\to\infty$ at fixed $z=N\theta$. Then $P_l(\cos\theta)\to J_0(\nu\theta)$, and with $s=\nu/N$ the shadow sum becomes an integral:

$$\frac{u'}{N^2}\to2\int_0^1J_0(zs)\,s\,ds=\frac{2J_1(z)}{z}.$$

In this limit $\theta$ and $\sin\theta$ are interchangeable, so

$$f_{\rm sh}\simeq ia\,\frac{J_1(ka\sin\theta)}{\sin\theta},\qquad \theta=O(1/ka). \tag{10}$$

The peak has the height $|f_{\rm sh}(0)|^2=N^2a^2/4$ and a width of order $1/N$. In (9), $u\to2J_0(z)$ and $v\cot(\theta/2)=u'\sin\theta/N\to2J_1(z)$, which gives

$$Q_N\to J_0^2(z)+J_1^2(z). \tag{11}$$

This tends to zero at large $z$. Any fixed fraction, short of the whole, of the shadow cross section $\pi a^2$ therefore lies in a forward cone that closes as $1/ka$.

Outside this cone one returns to (8). At fixed $0<\theta<\pi$ the Legendre polynomials are of order $N^{-1/2}$, and $f_{\rm sh}$ is of order $aN^{-1/2}$. At $\theta=\pi$, (8) gives $f_{\rm sh}=(-1)^{N-1}ia/2$. The second peak that (10) would have if continued to $\theta=\pi$ is absent from the shadow sum.

### The specular reflection

The sums that contain $\Phi$ are evaluated with Poisson's formula,

$$\sum_{l=0}^{N-1}G(l+\tfrac12)=\sum_{m=-\infty}^{\infty}(-1)^m\int_0^NG(\nu)\,e^{2\pi im\nu}\,d\nu ,$$

and the method of stationary phase. The slope $d\Phi/d\nu=-\arccos(\nu/N)$ lies between $-\pi/2$ and 0.

At fixed $0<\theta<\pi$ and large $\nu$, $P_l\simeq\sqrt{2/(\pi\nu\sin\theta)}\,\cos(\nu\theta-\pi/4)$. The phases in $f_{\rm r}$ then have the slopes $2\arccos(\nu/N)\pm\theta+2\pi m$. A slope vanishes only for the lower sign and $m=0$, and that term is

$$f_{\rm r}\simeq-\frac1{2k}\int_0^N\sqrt{\frac{2\nu}{\pi\sin\theta}}\;e^{i\psi}\,d\nu,\qquad \psi=-2\Phi-\nu\theta+\frac\pi4 .$$

The stationary point is $\nu=N\cos(\theta/2)$, or $b=a\cos(\theta/2)$, the impact parameter of the ray that a mirror reflection deflects by $\theta$. There

$$\psi=-2N\sin\frac\theta2+\frac\pi4,\qquad \frac{d^2\psi}{d\nu^2}=-\frac{2}{N\sin(\theta/2)}.$$

The Gaussian integral contributes $\sqrt{\pi N\sin(\theta/2)}\,e^{-i\pi/4}$. Its modulus times the square root in the integrand equals $N$, whatever the angle, so

$$f_{\rm r}\simeq-\frac a2\,e^{-2ika\sin(\theta/2)},\qquad |f_{\rm r}|^2\to\frac{a^2}{4}. \tag{12}$$

The end point $\nu=N$, where the integrand is of order $N^{1/2}$, adds a term of order $aN^{-1/2}$.

### The interference term

In the sum (6) the slopes are $\pm2\arccos(\nu/N)+2\pi m$. They vanish only for $m=0$ and $\nu=N$, that is, for rays grazing the edge of the sphere. Integration by parts shows that the other terms contribute at most $O(1/N)$ to $\varepsilon_N$. Near the edge introduce $t$ by

$$\nu=N+(N/2)^{1/3}\,t .$$

Since $\arccos(\nu/N)\simeq\sqrt{2(N-\nu)/N}$, the phase is $2\Phi\simeq\frac43(-t)^{3/2}$. With $2l+1\simeq2N$,

$$\varepsilon_N\simeq\frac{2}{N}\left(\frac N2\right)^{1/3}\int_0^\infty\sin\left(\tfrac43s^{3/2}\right)ds=C_0\,N^{-2/3}.$$

Writing the sine as the imaginary part of an exponential and turning the path through the angle $\pi/3$ gives $(3/4)^{2/3}\,\Gamma(5/3)\sin(\pi/3)$ for the integral. Thus

$$C_0=\frac{\sqrt3}{2}\left(\frac32\right)^{2/3}\Gamma\!\left(\frac53\right), \tag{13}$$

or $C_0$ = 1.024. The exponent follows from counting: of order $N^{1/3}$ channels at the edge add coherently, each with weight $2N$, against a total weight $N^2$. The same count makes $f_{\rm r}$ of order $aN^{1/3}$ inside the diffraction peak, where $f_{\rm sh}$ is of order $aN$.

## The edge of the full solution

The excess comes from the zone $|t|\lesssim1$, in which Debye's condition is not met, so its coefficient must be recomputed from (1). For $N\to\infty$ at fixed $t$, the Bessel functions reduce to Airy functions, $J_\nu(N)\simeq(2/N)^{1/3}\operatorname{Ai}(t)$ and $Y_\nu(N)\simeq-(2/N)^{1/3}\operatorname{Bi}(t)$. Then

$$S_l\to S(t)=-\frac{\operatorname{Ai}(t)+i\operatorname{Bi}(t)}{\operatorname{Ai}(t)-i\operatorname{Bi}(t)}.$$

For $t\to+\infty$ this approaches 1 faster than exponentially. For $t\to-\infty$ it approaches $-i\exp[-\frac43i(-t)^{3/2}]$, with a difference of order $|t|^{-3/2}$. The full solution thus joins the two branches of (3) smoothly, whereas the model jumps from $-i$ to 1.

Subtracting $2\pi a^2=(2\pi/k^2)\sum_{l<N}(2l+1)$ from the cross section (2) and replacing the sum by an integral over $t$ gives $\varepsilon\simeq CN^{-2/3}$, with

$$C=2^{2/3}\operatorname{Re}\left[\int_0^\infty(1-S)\,dt-\int_{-\infty}^0S\,dt\right].$$

The first integrand is $2\operatorname{Ai}/(\operatorname{Ai}-i\operatorname{Bi})$. For the second we use the connection formula

$$\operatorname{Ai}(t)\pm i\operatorname{Bi}(t)=2e^{\pm i\pi/3}\operatorname{Ai}\!\left(te^{\mp2\pi i/3}\right).$$

It shows that the poles of $S$ lie on the ray $\arg t=\pi/3$ and that $S$ decays at large $|t|$ in the sector $2\pi/3\le\arg t<\pi$. The path can therefore be turned from the negative axis to $t=se^{2\pi i/3}$ with $s>0$, where $S=2\operatorname{Ai}(s)/[\operatorname{Ai}(s)+i\operatorname{Bi}(s)]$. The second term in the bracket, sign included, becomes $e^{2\pi i/3}$ times the integral of this function over $s$. Adding the real parts,

$$C=2^{2/3}\int_0^\infty\frac{\operatorname{Ai}^2+\sqrt3\,\operatorname{Ai}\operatorname{Bi}}{\operatorname{Ai}^2+\operatorname{Bi}^2}\,ds . \tag{14}$$

Quadrature gives $C$ = 0.9962. The model has the same exponent as the full solution, and its coefficient $C_0$ is larger by 2.8 percent.

The amplitudes carry over as well. By the behaviour of $S(t)$ on its two sides, the moduli of the differences between (1) and (3), summed over $l$, are of order $N^{1/3}$. The two amplitudes (2) then differ by at most $O(aN^{1/3})$ in the diffraction peak, where $|P_l|\le1$, and by at most $O(aN^{-1/6})$ at fixed $0<\theta<\pi$, where $P_l=O(N^{-1/2})$. Relative to (10) and (12), both differences vanish as $N\to\infty$. If $ka$ is not an integer, the number of channels with $b<a$ differs from $ka$ by at most $1/2$, which affects $\varepsilon$ by at most $O(1/ka)$ and leaves the leading term unchanged.

The general statement follows. For a sphere on which the wave vanishes, in a lossless medium and for $ka\gg1$, the amplitude is the shadow peak (10) in the forward cone and the specular wave (12) at fixed $0<\theta<\pi$. Each carries $\pi a^2$, and

$$\sigma\simeq2\pi a^2\left[1+C\,(ka)^{-2/3}\right]. \tag{15}$$

## Numbers for the cavity

The table compares the model excess (6) with the excess $\varepsilon$ of the full solution, summed up to $l=N+20$, and with the leading term of (15). The frequency is $\omega/2\pi=Nc/(2\pi a)$.

| $N=ka$ | Frequency (MHz) | $\varepsilon_N$, model | $\varepsilon$, full | $CN^{-2/3}$ |
|---|---|---|---|---|
| 1 | 0.239 | 0.633 | 0.691 | 0.996 |
| 2 | 0.477 | 0.483 | 0.500 | 0.628 |
| 5 | 1.19 | 0.301 | 0.301 | 0.341 |
| 20 | 4.77 | 0.131 | 0.129 | 0.135 |
| 100 | 23.9 | 0.0466 | 0.0455 | 0.0462 |

In every row the cross section of the model is within 5 percent of the full one. Extrapolating $N^{2/3}$ times the excess linearly in $N^{-2/3}$ from the last two rows gives 1.024 for the model and 0.9958 for the full solution, to be compared with $C_0$ = 1.024 and $C$ = 0.9962.

At $N$ = 20 the wavelength is 0.314 mm. The cross section is 7.11 mm² in the model and 7.09 mm² in the full solution, against the limit $2\pi a^2$ = 6.28 mm². The first zero of the shadow amplitude (8) lies at 0.192 rad, and the first zero of $J_1(N\theta)$ lies at 0.192 rad. By (9), the cone bounded by this zero holds a fraction 0.838 of the shadow power; the limiting form (11) gives 0.838.

At the same frequency the intensities, in units of $a^2/4$, are as follows.

| $\theta$ | Shadow part | Reflected part | Model, both parts with interference | Full solution |
|---|---|---|---|---|
| 0 | 400 | 9.76 | 515 | 534 |
| $\pi/2$ | 0.0310 | 1.42 | 1.44 | 1.03 |
| $2\pi/3$ | 0.00355 | 1.10 | 1.11 | 1.01 |
| $\pi$ | 1 | 3.45 | 2.77 | 1.00 |

At the three large angles the full solution is within a tenth of $a^2/4$. The model amplitude contains in addition the end-point terms from the jump of $S_l$ at $l=N$. They are of relative order $N^{-1/2}$ at intermediate angles. At $\theta=\pi$ the shadow term (8) is as large as the specular amplitude, and the model does not reproduce the backward intensity of the sphere.

By the leading term of (15), the excess falls to 0.01 at $ka$ = 994, which for the model cavity is a frequency of 237 MHz.